# Surface-assisted absorption in a metal film: Holstein's term

To first order in the small parameters defined below, a free-electron metal absorbs normally incident light in two ways: through scattering in its bulk, and through diffuse scattering of electrons at its surface. The absorptivity derived below is

$$A=\frac{2}{\omega_p\tau}+\frac34(1-p)\frac{v_F}{c}.$$

Here $\omega_p$ is the plasma frequency, $\tau$ the bulk relaxation time, $v_F$ the Fermi velocity and $p$ the fraction of electrons reflected specularly at the surface.

## 1. Premises and conventions

SI units are used. Fields vary as $\mathrm{Re}[E(z)e^{-i\omega t}]$, the electron charge is $-e$, and the metal fills $z>0$. Light arrives from vacuum along $+z$, polarised along $x$.

1. The electrons form a degenerate gas with density $n$, isotropic mass $m$ and a spherical Fermi surface. The ions contribute no polarisation, and $\omega_p^2=ne^2/(\varepsilon_0 m)$.
2. Bulk scattering is described by one relaxation time $\tau$.
3. The surface reflects a fraction $p$ of the electrons specularly, whatever their angle. The others keep their energy and leave with no preferred direction in the surface plane.
4. The frequency satisfies $\omega\ll\omega_p$ and $\omega\tau\gg1$. An electron travels much less than the field's penetration depth $\delta$ in the time $1/\omega$, so $v_F/\omega\ll\delta$.

The last two conditions define the small parameters

$$g=\frac{1}{\omega\tau},\qquad x=\frac{v_F}{\omega\delta}.$$

The absorbed power is calculated to first order in $g$ and $x$.

## 2. The field without loss

At zeroth order the electrons respond locally and without friction. Newton's law gives $J=i\,ne^2E/(m\omega)$. Maxwell's equations for a transverse field then give

$$E''=-\frac{\omega^2}{c^2}E-i\omega\mu_0J=\frac{\omega_p^2-\omega^2}{c^2}E .$$

The solution that is bounded in the metal is

$$E(z)=E_0e^{-z/\delta},\qquad \delta=\frac{c}{\sqrt{\omega_p^2-\omega^2}} .$$

In vacuum, let the incident amplitude be $E_i$ and the reflected amplitude $rE_i$. Continuity of $E$ and $E'$ at $z=0$ requires

$$1+r=\frac{E_0}{E_i},\qquad 1-r=\frac{ic}{\omega\delta}\,\frac{E_0}{E_i}.$$

Adding the two equations and taking the squared modulus gives

$$\frac{|E_0|^2}{|E_i|^2}=\frac{4}{1+c^2/(\omega\delta)^2}=\frac{4\omega^2}{\omega_p^2}.$$

The time origin is now chosen so that $E_0$ is real.

**Why this field suffices.** The absorbed power per area is $P=\tfrac12\mathrm{Re}\int_0^\infty E^*J\,dz$. The zeroth-order current is $90^\circ$ out of phase with whatever field drives it, so it absorbs nothing. Absorption comes from the remaining current, whose integral over depth is of first order relative to that of the zeroth-order current. Through Maxwell's equation this current changes the field by a first-order fraction. That change therefore alters $P$ at second order.

## 3. Electron distribution near the surface

Write the distribution as $f_0+f_1$, where $f_0$ is the Fermi function of the energy $\varepsilon$. The linearised Boltzmann equation is

$$\left(\frac1\tau-i\omega\right)f_1+v_z\frac{\partial f_1}{\partial z}=eE\,v_x\frac{\partial f_0}{\partial\varepsilon}.$$

The magnetic force is absent because it is perpendicular to the velocity, while the momentum gradient of $f_0$ is parallel to it. Set

$$f_1=\left(-\frac{\partial f_0}{\partial\varepsilon}\right)v_x\,\Phi,\qquad s=\frac1\tau-i\omega .$$

Then $\Phi$, which has the dimension of momentum, obeys

$$s\Phi+v_z\frac{\partial\Phi}{\partial z}=-eE_0e^{-z/\delta}.$$

Let $a=|v_z|$. For electrons approaching the surface, $v_z=-a$, and the homogeneous solution grows with depth. It must be absent, so

$$\Phi_{\rm in}=-\frac{eE_0e^{-z/\delta}}{s+a/\delta}.$$

For electrons leaving the surface, $v_z=+a$, and the homogeneous solution decays and is allowed. Its amplitude follows from the boundary condition. Specular reflection preserves $v_x$ and passes on $p\,\Phi_{\rm in}(0)$. The diffusely reflected part contains the incoming $f_1$ averaged over directions in the surface plane. Since $f_1\propto v_x$, this average is zero. Hence $\Phi_{\rm out}(0)=p\,\Phi_{\rm in}(0)$, and

$$\Phi_{\rm out}=-eE_0\left[\frac{e^{-z/\delta}}{s-a/\delta}+\left(\frac{p}{s+a/\delta}-\frac{1}{s-a/\delta}\right)e^{-sz/a}\right].$$

## 4. Current and absorbed power

The density of states at the Fermi energy, including spin, is $3n/(mv_F^2)$. Let $\mu=a/v_F$, which runs from 0 to 1. Averaged over directions in the surface plane, $v_x^2$ equals $v_F^2(1-\mu^2)/2$. Averaging over the sphere, with both signs of $v_z$, gives

$$J(z)=-\frac{3ne}{4m}\int_0^1(1-\mu^2)\,(\Phi_{\rm in}+\Phi_{\rm out})\,d\mu .$$

As a check, a uniform field in the bulk has $\Phi_{\rm in}=\Phi_{\rm out}=-eE/s$. The integral then returns the Drude current $ne^2E/(ms)$.

The power requires the depth integral of $e^{-z/\delta}(\Phi_{\rm in}+\Phi_{\rm out})$. Its terms are

$$-eE_0\left[\frac{\delta/2}{s+a/\delta}+\frac{\delta/2}{s-a/\delta}+\frac{a}{s+a/\delta}\left(\frac{p}{s+a/\delta}-\frac{1}{s-a/\delta}\right)\right].$$

The terms without $p$ combine to $(\delta s-a)/(s^2-a^2/\delta^2)=\delta/(s+a/\delta)$. The apparent singularity at $s=a/\delta$ cancels, leaving

$$-eE_0\left[\frac{\delta}{s+a/\delta}+\frac{pa}{(s+a/\delta)^2}\right]=-\frac{eE_0\delta}{\omega}F(\mu),$$

$$F(\mu)=\frac{1}{g-i+x\mu}+\frac{p\,x\mu}{(g-i+x\mu)^2}.$$

The power per area is therefore

$$P=\frac{3ne^2E_0^2\delta}{8m\omega}\int_0^1(1-\mu^2)\,\mathrm{Re}F(\mu)\,d\mu .$$

Expand $F$ to first order in $g$ and $x$. The first fraction gives $i+g+x\mu$. In the second, the numerator is already of first order, and its denominator becomes $(-i)^2=-1$. Thus

$$F=i+g+(1-p)x\mu+\dots$$

The imaginary term is the lossless response. The real terms are the bulk and surface losses. With

$$\int_0^1(1-\mu^2)\,d\mu=\frac23,\qquad \int_0^1(1-\mu^2)\mu\,d\mu=\frac14,$$

the absorbed power becomes

$$P=\frac{ne^2E_0^2\delta}{4m\omega}\left[g+\frac38(1-p)x\right].$$

## 5. Absorptivity and equivalent scattering rate

Insert $E_0^2=4(\omega^2/\omega_p^2)|E_i|^2$ and $ne^2/m=\varepsilon_0\omega_p^2$, then divide by the incident intensity $\tfrac12\varepsilon_0c|E_i|^2$:

$$A=\frac{2\omega\delta}{c}\left[g+\frac38(1-p)x\right]=\frac{2\delta}{c\tau}+\frac34(1-p)\frac{v_F}{c}.$$

The penetration depth has cancelled from the surface term. For $\omega\ll\omega_p$, $\delta=c/\omega_p$, and the result stated at the start follows:

$$\boxed{A=\frac{2}{\omega_p\tau}+\frac34(1-p)\frac{v_F}{c}}$$

The same absorptivity results from bulk scattering alone if $1/\tau$ is replaced by $1/\tau+\gamma_s$, with

$$\gamma_s=\frac38(1-p)\frac{v_F\omega_p}{c}.$$

This rate depends on the penetration depth through $\omega_p/c=1/\delta$. It represents the surface loss spread over the layer that the light reaches.

## 6. Cross-check by counting collisions

The surface term also follows from an energy balance. Close to the surface an electron has velocity $\mathbf V+\mathbf u(t)$. Here $\mathbf V$ is constant between collisions, and $\mathbf u$ is the oscillation along $x$ with amplitude $u_0=eE_0/(m\omega)$.

A diffuse collision preserves the speed $|\mathbf V+\mathbf u|$ and makes the mean outgoing $x$-velocity zero. The new constant velocity is $\mathbf V'=\mathbf v_{\rm out}-\mathbf u$. Averaged over directions in the surface plane,

$$\left\langle\tfrac12mV'^2\right\rangle=\left\langle\tfrac12m|\mathbf V+\mathbf u|^2\right\rangle+\tfrac12mu^2=\tfrac12mV^2+mu^2 .$$

The mean gain over an optical cycle is $mu_0^2/2$. A specular collision preserves $v_x$ and gives no gain.

The mean speed in the Fermi sphere is $3v_F/4$, so the number of electrons striking unit area per unit time is $\tfrac14n\cdot\tfrac34v_F=\tfrac{3}{16}nv_F$. The surface power is

$$P_s=(1-p)\,\frac{3}{16}nv_F\cdot\frac{mu_0^2}{2}=\frac{3}{32}(1-p)\frac{ne^2v_FE_0^2}{m\omega^2},$$

which equals the surface part of $P$ in Section 4.

## 7. Illustration: rough and annealed film at 3000 nm

Take a free-electron model of a silver film with an assumed electron density of 6 × 10²⁸ m⁻³, the free-electron mass, and an assumed relaxation time of 3 × 10⁻¹⁴ s. The rough surface has an assumed $p=$ 0, and the annealed surface an assumed $p=$ 0.8. The relaxation time is the same in both cases, so the comparison isolates the surface. The results belong to this model.

The density fixes the two electronic parameters:

$$v_F=\frac{\hbar(3\pi^2n)^{1/3}}{m},\qquad \omega_p=\sqrt{\frac{ne^2}{\varepsilon_0m}} .$$

They are $v_F=$ 1.40 × 10⁶ m/s and $\omega_p=$ 1.38 × 10¹⁶ s⁻¹. The penetration depth is $c/\omega_p=$ 21.7 nm.

**Check the regime.** The light has $\omega=$ 6.28 × 10¹⁴ s⁻¹. Therefore $\omega/\omega_p=$ 0.0454, $g=$ 0.0531 and $x=$ 0.103.

**Check the half-space.** The film is 500 nm thick, and the mean free path $v_F\tau$ is 42.1 nm. The two parts of $\Phi$ decay at least as fast as $e^{-z/\delta}$ and $e^{-z/(v_F\tau)}$. The thickness exceeds 10 times either length, so the film is treated as a half-space.

**Calculate the absorptivity.**

| Quantity | Rough | Annealed |
|---|---:|---:|
| Specular fraction $p$ | 0 | 0.8 |
| Bulk term $2/(\omega_p\tau)$ (%) | 0.482 | 0.482 |
| Surface term $\tfrac34(1-p)v_F/c$ (%) | 0.351 | 0.0702 |
| Total $A$ (%) | 0.833 | 0.553 |
| Extra rate $\gamma_s$ (s⁻¹) | 2.42 × 10¹³ | 4.85 × 10¹² |

For comparison, the bulk rate $1/\tau$ is 3.33 × 10¹³ s⁻¹. In this model, changing the surface from rough to annealed lowers the absorptivity by 0.281 percentage points. The surface supplies 42.1 % of the absorption in the rough film and 12.7 % in the annealed film.